# Choosing the Energy Mesh and Window for an Alternate-Point Kramers–Kronig Transform

## One delayed response

An electronic-structure program that computes optical absorption can obtain the dispersive part of the response by a Kramers–Kronig transform. The user sets the energy step, the broadening and the energy window. A response with a single delay shows how the first two are linked.

Let $N=n+ik$ be the complex refractive index at photon energy $E$. Fields vary as $e^{-iEt}$ with $\hbar=1$, so $t$ is measured in 1/eV and absorption means $k>0$ at positive $E$. Suppose that the medium responds only after a delay $\tau>0$:

$$N(E)-1=A e^{iE\tau},\qquad n-1=A\cos E\tau,\qquad k=A\sin E\tau .$$

This $k$ changes sign, so it is no passive medium by itself, but real responses are superpositions of such terms. We try to recover $n$ from samples of $k$ at spacing $h$, using only points an odd number of steps from $E$:

$$n_h-1=\frac{2h}{\pi}\sum_{m\ \mathrm{odd}}\frac{k(E+mh)}{mh}
=\frac{2}{\pi}\sum_{m\ \mathrm{odd}}\frac{k(E+mh)}{m}.$$

The sum runs over positive and negative $m$. Expand $\sin(E\tau+mh\tau)$. The part $\sin E\tau\cos(mh\tau)/m$ is odd in $m$ and cancels. The part $\cos E\tau\sin(mh\tau)/m$ is even and doubles:

$$n_h-1=A\cos E\tau\;\frac4\pi\sum_{m=1,3,\dots}\frac{\sin mh\tau}{m}.$$

The last factor is the Fourier series of a square wave $q(h\tau)=\operatorname{sgn}\sin h\tau$. Indeed, the sine coefficients of that wave are $(2/\pi)\int_0^\pi\sin mx\,dx=2(1-\cos m\pi)/(\pi m)$, which is $4/(\pi m)$ for odd $m$ and zero for even $m$. Hence

$$n_h-1=A\cos(E\tau)\,q(h\tau).$$

For $\tau<\pi/h$ the answer is correct with no discretization error. For $\pi/h<\tau<2\pi/h$ it has the wrong sign. The mesh step thus sets the limit $\pi/h$ below which every delay is handled correctly, and broadening matters because it suppresses longer delays.

## From the delay to the working formula

A causal medium has

$$N(E)-1=\int_0^\infty g(t)e^{iEt}\,dt,\qquad g\ \text{real},$$

so $n-1=\int_0^\infty g\cos Et\,dt$ and $k=\int_0^\infty g\sin Et\,dt$. Thus $k$ is odd in $E$. We assume that $g$ decays exponentially, and that $N\to1$ at high energy.

For one delay, put $E'=E+u$ in the principal-value integral:

$$\frac1\pi P\!\int_{-\infty}^{\infty}\frac{\sin E'\tau}{E'-E}dE'
=\frac{\cos E\tau}{\pi}\int_{-\infty}^{\infty}\frac{\sin u\tau}{u}du=\cos E\tau .$$

The omitted term $\sin E\tau\cos(u\tau)/u$ is odd in $u$, and the remaining integral is $\pi$ for $\tau>0$. Superposing delays with weight $g$ gives $n-1=(1/\pi)P\int k(E')/(E'-E)\,dE'$. On the negative half-line, replace $E'$ by $-E'$ and use $k(-E')=-k(E')$; this half contributes $\int_0^\infty k/(E'+E)\,dE'$. Since $1/(E'-E)+1/(E'+E)=2E'/(E'^2-E^2)$,

$$n(E)-1=\frac2\pi P\!\int_0^\infty f(E')\,dE',\qquad f(E')=\frac{E'k(E')}{E'^2-E^2}.$$

The sum folds in the same way if the mesh is $E_j=jh$ and therefore contains zero. The integers $j-i$ and $-j-i$ have the same parity, so the selected points are symmetric about zero. The result is the Maclaurin rule

$$\boxed{n_i=1+\frac2\pi(2h)\sum_{j\ge0,\;j-i\ \mathrm{odd}}\frac{E_jk_j}{E_j^2-E_i^2}}$$

Each sample represents a cell of width $2h$. The pole lies on the border between two cells and is never evaluated. A mesh shifted by half a step lacks this symmetry, and the error law below does not cover it.

### Why the other points should not be kept

One could instead keep every mesh point with weight $h$ and omit only $j=i$. The required series is

$$\sum_{m=1}^\infty\frac{\sin mx}{m}=\frac{\pi-x}{2},\qquad0<x<2\pi,$$

because $(2/\pi)\int_0^\pi\frac12(\pi-x)\sin mx\,dx=1/m$. On the full line the sum then gives $\int g\cos(Et)(1-ht/\pi)\,dt$, if response beyond $2\pi/h$ is negligible. As $k'=\int g\,t\cos Et\,dt$, the error is $-hk'/\pi$. The folded sum also loses the mirror point $-E$, whose full-line term is $(h/\pi)(-k)/(-2E)=hk/(2\pi E)$. Altogether,

$$\delta n_{\rm drop}=-\frac h\pi\left(k'+\frac{k}{2E}\right).$$

For the resist model below, at 20 eV with $h=1$ eV, the measured error is $1.279818\times10^{-2}$, and this formula gives the same printed digits. The alternate-point error there is $4.9\times10^{-11}$, although that rule uses half as many samples.

## What broadening does to the grid error

Take a Lorentz oscillator as the reference:

$$N=\sqrt\varepsilon,\qquad \varepsilon=1+\frac{E_p^2}{E_0^2-E^2-i\gamma E},\qquad E_0>\gamma/2.$$

Here $E_0$ is the resonance, $E_p$ the plasma energy that sets its strength, and $\gamma$ its damping. With $z=E+i\gamma/2$ we have $z^2=E^2+i\gamma E-\gamma^2/4$, so

$$\varepsilon=\frac{z^2-Z^2}{z^2-P^2},\qquad P^2=E_0^2-\frac{\gamma^2}{4},\qquad Z^2=P^2+E_p^2 .$$

The square root has cuts where $\varepsilon$ is negative: $z=x$ real with $P<|x|<Z$. They lie at $\operatorname{Im}E=-\gamma/2$, so $N$ is analytic above them. Define $R(x)=\sqrt{(Z^2-x^2)/(x^2-P^2)}$. Just above the right cut, $z^2$ has a small positive imaginary part. So does $\varepsilon=1-E_p^2/(z^2-P^2)$, and $N=+iR$. Above the left cut the sign reverses, and below either cut it is opposite to that above.

For $t>0$ the inverse transform $g=(1/2\pi)\int(N-1)e^{-iEt}dE$ can be closed downwards around the cuts. On them $E=x-i\gamma/2$, hence $e^{-iEt}=e^{-\gamma t/2}e^{-ixt}$. The jumps across the right and left cuts are $2iR$ and $-2iR$:

$$g(t)=\frac{e^{-\gamma t/2}}{2\pi}\int_P^Z2iR\,(e^{-ixt}-e^{ixt})dx
=\frac2\pi e^{-\gamma t/2}\int_P^ZR(x)\sin(xt)\,dx .$$

The index thus behaves as a band of oscillators sharing one damping. By the single-delay result, the rule on an endless table multiplies $g(t)$ by $q(ht)$. The factor $q-1$ vanishes until $t=\pi/h$ and is afterwards 0 or $-2$, apart from isolated jumps. With $W=\int_P^ZR\,dx$,

$$|\delta n_{\rm grid}|\le2\int_{\pi/h}^\infty|g|dt
\le\frac{4W}{\pi}\int_{\pi/h}^\infty e^{-\gamma t/2}dt
=\frac{8W}{\pi\gamma}e^{-\pi\gamma/(2h)} .$$

Halving the step squares the exponential factor. To guarantee an absolute grid error below $\eta$, with $C=8W/(\pi\gamma)>\eta$, it suffices that

$$h\le\frac{\pi\gamma}{2\ln(C/\eta)} .$$

The error itself, not just its bound, follows from the transform of the square wave. With half-period $a=\pi/h$,

$$\int_0^\infty e^{-st}q(ht)dt=\frac{1-e^{-sa}}{s}\sum_{r=0}^\infty(-1)^re^{-rsa}
=\frac1s\tanh\frac{\pi s}{2h}.$$

Subtracting $1/s$ leaves $D(s)=-2/[s(1+e^{\pi s/h})]$. Writing the sine in $g$ as exponentials gives

$$\delta n_{\rm grid}=\operatorname{Re}\frac2\pi\int_P^Z\frac{R(x)}{2i}\,[D(s_-)-D(s_+)]\,dx,\quad s_\mp=\frac\gamma2-iE\mp ix .$$

This was tested against explicit sums to 40,000 eV, at every mesh energy from 0 to 96 eV, for the eight cases below. All agreed within $2\times10^{-11}$. The columns headed by a value of $\gamma$ give the largest absolute error in $n$; the bound is the one for $\gamma=14$ eV. The values $E_0=15$ eV and $E_p=20$ eV are held fixed.

| $h$ (eV) | $\gamma=14$ eV | bound | $\gamma=1$ eV |
|---:|---:|---:|---:|
| 8 | $4.0\times10^{-2}$ | $2.3\times10^{-1}$ | 1.8 |
| 4 | $2.7\times10^{-3}$ | $1.5\times10^{-2}$ | 0.96 |
| 2 | $5.0\times10^{-6}$ | $6.0\times10^{-5}$ | 1.1 |
| 1 | $1.1\times10^{-10}$ | $1.0\times10^{-9}$ | 0.48 |

For the broad line $W=19.73$ eV and $C=3.59$. A guaranteed error of $10^{-6}$ needs $h\le\pi(14)/[2\ln(3.59\times10^6)]=1.46$ eV. For the narrow line $C=45.8$, and the same guarantee needs 0.089 eV. Its error even rises from 4 to 2 eV. The bound permits this: it exceeds 20 at both steps and enforces no steady decrease. With a mesh as coarse as the line is wide, the index near the resonance is unreliable; far from it the absolute error is much smaller, but so is $|n-1|$, and the relative error need not be small.

### If the program transforms the permittivity

A program may instead produce $\varepsilon_2=\operatorname{Im}\varepsilon$, transform it to $\varepsilon_1=\operatorname{Re}\varepsilon$, and take the root last. The same rule applies with $k$ replaced by $\varepsilon_2$, provided that the material is not a conductor, whose $\varepsilon_2$ diverges at zero energy. For one Lorentz line, $\varepsilon-1=E_p^2/(P^2-z^2)$. Since $\int_0^\infty e^{-\gamma t/2}\sin(Pt)e^{iEt}dt=P/(P^2-z^2)$, its response is $(E_p^2/P)e^{-\gamma t/2}\sin Pt$, and therefore

$$|\delta\varepsilon_1|\le\frac{4E_p^2}{\gamma P}e^{-\pi\gamma/(2h)} .$$

For several lines the bounds add. At sufficiently small $h$, the line with the smallest $\gamma$ controls the sum. To first order $|\delta n|\le|\delta\varepsilon_1|/(2|N|)$, an estimate that fails where $|N|$ is close to zero.

Gaussian broadening gives a different law. Let $\varepsilon_2=B[e^{-(E-E_1)^2/2\sigma^2}-e^{-(E+E_1)^2/2\sigma^2}]$, where the second term enforces oddness. The inverse sine transform is

$$g(t)=\frac1\pi\int_{-\infty}^{\infty}\varepsilon_2\sin Et\,dE
=\frac{2B\sigma\sqrt{2\pi}}{\pi}e^{-\sigma^2t^2/2}\sin E_1t .$$

For $T=\pi/h$, inserting $t/T\ge1$ shows $\int_T^\infty e^{-\sigma^2t^2/2}dt\le e^{-\sigma^2T^2/2}/(\sigma^2T)$. Hence

$$|\delta\varepsilon_1|\le\frac{4\sqrt{2\pi}\,Bh}{\pi^2\sigma}e^{-\pi^2\sigma^2/(2h^2)} .$$

Halving $h$ now raises the exponential factor to the fourth power. These two permittivity bounds are derived here but were not tested numerically. In both cases, broadening added merely to permit a coarse mesh changes the spectrum being computed.

## What the energy window does

A table from $a$ to $L$ omits parts of the sum. Let both ends be mesh points and let $E$ lie well inside. On a cell of width $H$ centred at $c$, Taylor expansion gives

$$\int f=Hf(c)+\frac{H^3}{24}f''(c)+\dots,\qquad
\frac H2(f_{\rm left}+f_{\rm right})=Hf(c)+\frac{H^3}{8}f''(c)+\dots$$

The trapezoidal rule therefore exceeds the integral by $H^3f''/12$ per cell, and the midpoint rule falls short by $H^3f''/24$. Summing $Hf''$ over cells gives the difference of $f'$ between the ends. Set $H=2h$ and apply this to the omitted points above $L$, where $f'$ vanishes at infinity:

$$2h\!\sum_{\rm omitted}f=\int_L^\infty f\,dE'+
\begin{cases}-hf(L)-\frac{h^2}{3}f'(L),&L\text{ used},\\[2pt]+\frac{h^2}{6}f'(L),&L\text{ not used}.\end{cases}$$

If $L$ is used, the omitted sum is a trapezoidal sum without its first half-point; otherwise it is a midpoint sum. Below $a$ the direction is reversed, so the integral runs from 0 to $a$ and the signs of the $f'$ terms change. Zero adds no end term, since $f$ is even and $f(0)=0$. Multiplying the omitted sums by $-2/\pi$ gives the error of the table, up to fourth-order end terms and the grid error.

Whether an end is used alternates from one output energy to the next, so the plain rule produces a zigzag of first order in $h$. Giving a used end point half its weight removes the terms $hf$. It does not restore the missing integrals.

The gaps need assumptions about $k$. Below $a$, take $k=k_aE'/a$. Since $E'^2/(E'^2-E^2)=1+E^2/(E'^2-E^2)$, the added index is

$$\Delta n_{\rm low}=\frac{2k_a}{\pi a}\left[a-\frac E2\ln\frac{E+a}{E-a}\right].$$

Above $L$, take the Lorentz tail $k=k_L(L/E')^3$. Splitting $1/[E'^2(E'^2-E^2)]$ into $[1/(E'^2-E^2)-1/E'^2]/E^2$ gives

$$\Delta n_{\rm high}=\frac{2k_LL^3}{\pi}\left[\frac1{2E^3}\ln\frac{L+E}{L-E}-\frac1{E^2L}\right].$$

The first form requires $k$ to be nearly proportional to energy below $a$. This excludes metals, and for a medium that is transparent below an absorption edge the form adds absorption that is not there. The second requires that $k$ already falls as the inverse cube at $L$ and that no new absorption begins above it.

## An organic resist at 92 eV

Extreme-ultraviolet lithography exposes resist near 13.5 nm; 92 eV corresponds to 13.477 nm. The model has $E_0=15$ eV, $E_p=20$ eV and $\gamma=14$ eV, all rough round values. Its analytic index has $n=0.976024$, or $1-n=0.023976$, and $k=0.003795$. The absorption coefficient is $4\pi k/\lambda=4\pi(0.003795)/(13.477\ \mathrm{nm})=3.54\ \mu\mathrm m^{-1}$.

The table runs from 8 to 200 eV in 1 eV steps. At 92 eV both ends are an even number of steps away, so neither is used. The error consists of

$$\underbrace{5.077\times10^{-4}}_{\text{low gap}}
-\underbrace{0.860\times10^{-4}}_{\text{high gap}}
-\underbrace{0.109\times10^{-4}}_{\text{end terms}}
=4.108\times10^{-4},$$

which is the measured error, 1.7% of $1-n$. The grid error is below $10^{-9}$, so a finer mesh in this window would remove little more than the end terms. As these partly cancel the low-gap error, the total would even rise slightly.

| $E$ (eV) | plain error | half-weight ends | gaps filled |
|---:|---:|---:|---:|
| 91 | $2.41\times10^{-4}$ | $4.56\times10^{-4}$ | $-0.32\times10^{-4}$ |
| 92 | $4.11\times10^{-4}$ | $4.11\times10^{-4}$ | $-0.64\times10^{-4}$ |
| 93 | $2.27\times10^{-4}$ | $4.32\times10^{-4}$ | $-0.31\times10^{-4}$ |

Half weighting reduces the jump in error from 91 to 92 eV from $1.70\times10^{-4}$ to $0.45\times10^{-4}$, yet it increases the error at 91 and 93 eV. There the full cell of the 8 eV point reaches down to 7 eV and accidentally covers part of the low gap. The remaining jump also has a source. The second-order end terms change by a factor of $-2$ when the ends become used, from $-1.1\times10^{-5}$ to about $2.2\times10^{-5}$. This accounts for about $3.3\times10^{-5}$, and the rest is the smooth variation of the gap error with $E$.

At 92 eV the low fill adds $-5.614\times10^{-4}$, about 11% too much in magnitude: a straight line through the 8 eV point overestimates the absorption below it. The high fill adds $0.864\times10^{-4}$, within 0.5% of the missing part. The final error is $-6.4\times10^{-5}$, or 0.27% of $1-n$.

### How far the model stands from a real film

A $\mathrm{C_5H_8O_2}$ polymer of rough density 1.2 g/cm³ has 40 valence electrons per repeat unit. Their plasma energy $\hbar\sqrt{\rho e^2/(\varepsilon_0m_e)}$, with $\rho$ their number density, is 19.95 eV, which supports the chosen 20 eV. An index a few hundredths below one and absorption of a few per micrometre are typical of organic resists at this wavelength. A single Lorentz line, however, is a crude description of their valence absorption. It absorbs even at visible energies, where resist films are nearly transparent, so the sizes of the low-gap error and of its fill found above belong to the model and not to a real film. Moving a tenth of its strength to a band at 60 eV of width 40 eV changes $n$ by $-2.4\times10^{-4}$ and raises $k$ to 0.0054, so the model's $k$ is far less secure than its $n$. The largest of the estimated shifts in $n$ comes from density: 5% more material changes $n$ by $-1.2\times10^{-3}$. Warming by 10 K, with a rough volume expansion of $2\times10^{-4}$ per kelvin, changes it by $4.9\times10^{-5}$.

Core absorption shows the limit of the high-energy fill. At high energy the Lorentz model gives $n-1\to-E_p^2/(2E^2)$, while the dispersion integral gives $-(2/\pi E^2)\int E'k\,dE'$. Hence $\int_0^\infty E'k\,dE'=\pi E_p^2/4$. Assign a core shell two electrons per atom, with plasma energy $E_c$, and let $k=A/E'^4$ above an edge $E_e$. The integral $A/(2E_e^2)=\pi E_c^2/4$ then fixes $A=\pi E_c^2E_e^2/2$. With rough edges at 284 eV for carbon and 543 eV for oxygen, the shifts are $3.3\times10^{-4}$ and $3.4\times10^{-5}$. The carbon shift is about four times the whole valence contribution above 200 eV, and no extrapolation from below the edge can supply it.

## Setting the transform

For a Lorentz-broadened spectrum, choose the broadening on physical grounds first, then take $h$ from the logarithmic rule, using the narrowest line to start. If the permittivity is transformed, confirm the step with the summed bound; for an index with several lines no bound was derived here, so confirm it by halving $h$. Put zero on the mesh. Next extend the window, or fill its gaps, until the change in $n$ at the energy of interest is acceptable; include any core edge whose estimated shift exceeds the tolerance. The logarithmic rule does not cover a sharp edge, whose grid error is in general of first order in $h$. Half-weight ends, used together with gap filling, reduce the zigzag to second order in $h$. For this resist, a grid tolerance of $10^{-6}$ is already far below the estimated effects of density and of the shape of the absorption spectrum, so effort is better spent on the density and the absorption data than on a finer mesh. The numerical output follows.

## Table of computed values

```
Oscillator centre, plasma energy, damping: 15.0, 20.0, 14.0 eV
Table from 8.0 to 200.0 eV, step 1.0 eV, 193 points
Target energy 92.0 eV, wavelength 13.477 nm
Valence plasma energy from film density: 19.95 eV
Film density 1.2 g/cm3, molar mass 100.12 g/mol
Analytic n at target: 0.976024, 1-n: 0.023976
Analytic k at target: 0.003795
Absorption coefficient at target: 3.539 1/um
k at table ends: 0.34830 (low), 3.5400e-04 (high)
Largest grid error in n, 0-96 eV, nearly endless table:
  damping 14.0 eV, step 8 eV: error 4.001e-02, bound 2.297e-01
  damping 14.0 eV, step 4 eV: error 2.677e-03, bound 1.470e-02
  damping 14.0 eV, step 2 eV: error 5.011e-06, bound 6.022e-05
  damping 14.0 eV, step 1 eV: error 1.127e-10, bound 1.010e-09
  damping  1.0 eV, step 8 eV: error 1.809e+00, bound 3.763e+01
  damping  1.0 eV, step 4 eV: error 9.631e-01, bound 3.092e+01
  damping  1.0 eV, step 2 eV: error 1.059e+00, bound 2.088e+01
  damping  1.0 eV, step 1 eV: error 4.833e-01, bound 9.519e+00
Damping 14.0 eV: cut weight W 19.7349 eV, prefactor 3.5896
  step for error bound 1e-6: 1.4570 eV
Damping 1.0 eV: cut weight W 17.9816 eV, prefactor 45.7897
  step for error bound 1e-6: 0.0890 eV
Pole point dropped, 20 eV, step 1 eV: error 1.279818e-02
  first-order formula: 1.279818e-02
  alternate-point error there: 4.91e-11
Finite table, n analytic / plain / half ends / gaps filled:
  91 eV: 0.975487 0.975728 0.975942 0.975455
    errors: 2.411e-04 4.556e-04 -3.222e-05
  92 eV: 0.976024 0.976435 0.976435 0.975960
    errors: 4.108e-04 4.108e-04 -6.422e-05
  93 eV: 0.976544 0.976771 0.976976 0.976513
    errors: 2.267e-04 4.318e-04 -3.084e-05
Error jump 91 to 92 eV: plain 1.697e-04, half ends 4.475e-05
Target error from missing low range: 5.077e-04
Target error from missing high range: -8.601e-05
Target end-point terms, plain rule: -1.092e-05
Low fill -5.614e-04, high fill 8.639e-05
Neglected effects at target, change in n:
  tenth of strength at 60 eV, width 40 eV: -2.437e-04
    k with that band: 0.005444
  carbon K shell, edge 284 eV: 3.319e-04
  oxygen K shell, edge 543 eV: 3.441e-05
  density higher by 5 percent: -1.214e-03
  warming by 10 K at expansion 2e-4 1/K: 4.852e-05
```
